# Photoactive Compound Remaining in a Resist after a Known Local Dose: a numerical check

```python
# Result under test: the fraction M of photoactive compound left at a point
# of a resist is M = exp(-C*D), which is about 0.135 for C*D = 2.
# C: Dill exposure constant (cm^2/mJ); D: local dose (mJ/cm^2), the time
# integral of the intensity inside the resist at that point.
# A, B: bleachable and fixed absorption of the film (1/um).
# The limits of using one dose for a whole film are sized as well.
import math
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import (solve_ivp, quad, cumulative_trapezoid,
                             trapezoid)
from scipy.special import i0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


C = 0.05                 # cm^2/mJ
D = 40.0                 # mJ/cm^2
mean_intensity = 200.0   # mW/cm^2
exposure_time = D / mean_intensity   # s
M_formula = math.exp(-C * D)


def integrate_rate(intensity, duration, order=1):
    """Integrate dM/dt = -C*I*M, or a rate with a higher power of I."""
    scale = C * mean_intensity ** (1 - order)
    sol = solve_ivp(lambda t, m: -scale * intensity(t) ** order * m,
                    (0, duration), [1.0], rtol=1e-10, atol=1e-12,
                    max_step=duration / 200)
    return sol.y[0, -1]


# Pulse shapes with the same dose
pulses = {
    "constant": lambda t: mean_intensity,
    "ramp": lambda t: 2 * mean_intensity * t / exposure_time,
    "bursts": lambda t: 2 * mean_intensity
    * math.sin(5 * math.pi * t / exposure_time) ** 2,
}
show("Dill constant C", C, "cm^2/mJ")
show("Local dose D", D, "mJ/cm^2")
show("Intensity", mean_intensity, "mW/cm^2")
show("Exposure time", exposure_time, "s")
show("Product C*D", C * D)
show("Remaining fraction exp(-C*D)", M_formula, digits=6)
show("Remaining compound", 100 * M_formula, "percent")
show("Converted compound", 100 * (1 - M_formula), "percent")
for name, pulse in pulses.items():
    pulse_dose = quad(pulse, 0, exposure_time, limit=200)[0]
    M_pulse = integrate_rate(pulse, exposure_time)
    assert abs(pulse_dose - D) < 1e-6
    assert abs(M_pulse - M_formula) < 1e-7
    show(f"Integrated rate law, {name} pulse", M_pulse, digits=6)

# A rate proportional to intensity squared does depend on pulse shape
M_square_constant = integrate_rate(pulses["constant"], exposure_time, 2)
M_square_ramp = integrate_rate(pulses["ramp"], exposure_time, 2)
assert abs(M_square_constant - M_formula) < 1e-7
assert abs(M_square_ramp - M_square_constant) > 0.03
show("Squared-intensity rate, constant pulse", M_square_constant)
show("Squared-intensity rate, ramp pulse", M_square_ramp)

# Alternating series brackets the integrated value
M_integrated = integrate_rate(pulses["constant"], exposure_time)
partial = [sum(Fraction((-2) ** k, math.factorial(k)) for k in range(n + 1))
           for n in (9, 10)]
assert float(partial[0]) < M_integrated < float(partial[1])
show("Series for exp(-2) through power 9", float(partial[0]), digits=6)
show("Series for exp(-2) through power 10", float(partial[1]), digits=6)

# Characteristic doses
for label, dose, target in (("1/e", 1 / C, math.exp(-1)),
                            ("half", math.log(2) / C, 0.5)):
    M_check = integrate_rate(pulses["constant"], dose / mean_intensity)
    assert abs(M_check - target) < 1e-7
    show(f"Dose that leaves {label}", dose, "mJ/cm^2")
show("Linear estimate 1-C*D", 1 - C * D)

# Sensitivity to a dose error of 5 percent
M_low, M_high = [integrate_rate(lambda t, f=f: f * mean_intensity,
                                exposure_time) for f in (0.95, 1.05)]
slope = (M_high - M_low) / 0.10
assert abs(slope / (-C * D * M_formula) - 1) < 0.005
show("M at dose 5 percent low", M_low)
show("M at dose 5 percent high", M_high)
show("Slope -C*D*M per relative dose", -C * D * M_formula)

# Photon picture: random effective hits on molecules in a 10 nm cube
wavelength = 365.0       # nm
A, B, thickness = 0.8, 0.05, 1.0     # 1/um, 1/um, um
density = 2e20           # molecules per cm^3
photon_joule = const.h * const.c / (wavelength * 1e-9)
photon_mJ = photon_joule * 1e3
cross_section = C * photon_mJ        # cm^2, for conversion
fluence = D / photon_mJ              # photons per cm^2
quantum_yield = cross_section / (A * 1e4 / density)
assert 0 < quantum_yield < 1
edge = 10e-7             # cm
molecules = round(density * edge ** 3)
rng = np.random.default_rng(7)
photons = rng.poisson(fluence * edge ** 2, size=4000)
useful = rng.binomial(photons, molecules * cross_section / edge ** 2)
hits = rng.multinomial(useful, np.full(molecules, 1 / molecules))
left = (hits == 0).mean(axis=1)
scatter = math.sqrt(M_formula * (1 - M_formula) / molecules)
assert abs(left.mean() - M_formula) < 0.002   # sampling error 0.0004
assert abs(left.std() / scatter - 1) < 0.06   # sampling error 0.011
show("Wavelength", wavelength, "nm")
show("Photon energy", photon_joule / const.e, "eV")
show("Photon fluence", fluence, "1/cm^2")
show("Conversion cross-section", cross_section, "cm^2")
show("Compound density", density, "1/cm^3")
show("Implied quantum yield", quantum_yield)
show("Molecules in a 10 nm cube", molecules)
show("Simulated mean fraction left", left.mean())
show("Simulated scatter of that fraction", left.std())
show("Scatter from formula", scatter)


# Absorbing and bleaching film: march in time, compare with dose equation
def march_film(absorb_bleach, absorb_fixed, points=201):
    z = np.linspace(0, thickness, points)

    def rhs(t, state):
        m = state[:points]
        absorption = absorb_bleach * m + absorb_fixed
        light = mean_intensity * np.exp(
            -cumulative_trapezoid(absorption, z, initial=0))
        return np.concatenate([-C * light * m, light])

    start = np.concatenate([np.ones(points), np.zeros(points)])
    sol = solve_ivp(rhs, (0, exposure_time), start, rtol=1e-8, atol=1e-10)
    return z, sol.y[:points, -1], sol.y[points:, -1]


z, M_film, dose_film = march_film(A, B)
assert np.max(np.abs(M_film - np.exp(-C * dose_film))) < 1e-6
depth = solve_ivp(lambda x, d: -(A / C) * (1 - np.exp(-C * d)) - B * d,
                  (0, thickness), [D], t_eval=z, rtol=1e-10, atol=1e-10)
assert np.max(np.abs(depth.y[0] - dose_film)) < 2e-3   # depth grid error
z, M_clear, _ = march_film(A, 0.0)
M_closed = 1 / (1 + (math.exp(C * D) - 1) * np.exp(-A * z))
assert np.max(np.abs(M_clear - M_closed)) < 1e-4       # depth grid error
show("Film thickness", thickness, "um")
show("Bleachable absorption A", A, "1/um")
show("Fixed absorption B", B, "1/um")
show("Local dose at film bottom", dose_film[-1], "mJ/cm^2")
show("M at film bottom", M_film[-1])
show("M averaged over depth", trapezoid(M_film, z) / thickness)
show("M at bottom for B=0, closed form", M_closed[-1])

# Surface reflection from continuity of the fields at normal incidence
index = 1.7
r_top, t_top = np.linalg.solve([[1, -1], [-1, -index]], [-1, -1])
R_top = ((index - 1) / (index + 1)) ** 2
assert abs(r_top ** 2 - R_top) < 1e-12
assert abs(index * t_top ** 2 - (1 - R_top)) < 1e-12
M_tool = integrate_rate(lambda t: (1 - R_top) * mean_intensity,
                        exposure_time)
show("Refractive index of resist", index)
show("Surface reflectance", 100 * R_top, "percent")
show("M at top for tool dose 40 mJ/cm^2, no light from below", M_tool)

# Standing waves for one wavelength at normal incidence, absorption left
# out, built from the two counter-running fields
period = wavelength / (2 * index)    # nm
wave_number = 2 * math.pi * index / wavelength
x = np.linspace(0, period, 2001)
show("Standing-wave period", period, "nm")
for r_sub in (0.6, 0.1):
    def field_square(pos):
        return np.abs(np.exp(1j * wave_number * pos)
                      + r_sub * np.exp(-1j * wave_number * pos)) ** 2
    pattern = field_square(x)
    assert np.allclose(pattern, field_square(x + period))
    assert not np.allclose(pattern, field_square(x + period / 2))
    local_dose = D * pattern / (trapezoid(pattern, x) / period)
    M_wave = np.exp(-C * local_dose)
    M_mean = trapezoid(M_wave, x) / period
    V = 2 * r_sub / (1 + r_sub ** 2)
    assert abs(local_dose.max() - D * (1 + V)) < 1e-3
    assert abs(local_dose.min() - D * (1 - V)) < 1e-3
    assert abs(M_mean - M_formula * i0(C * D * V)) < 1e-6
    show(f"r={r_sub}: dose contrast V", V)
    show(f"r={r_sub}: M at bright plane", M_wave.min())
    show(f"r={r_sub}: M at dark plane", M_wave.max())
    show(f"r={r_sub}: M averaged over a period", M_mean)

# Heating: all light turned to heat at the top of the film
conductivity, film_heat = 2e-3, 1.8  # W/(cm K), J/(cm^3 K)
wafer_heat = 1.6 * 0.07              # J/(cm^2 K): 0.07 cm thick wafer
flux, d_cm, cells = mean_intensity * 1e-3, thickness * 1e-4, 40
h = d_cm / cells
coupling = conductivity / (film_heat * h ** 2)
L = coupling * (np.diag(np.full(cells, -2.0))
                + np.diag(np.ones(cells - 1), 1)
                + np.diag(np.ones(cells - 1), -1))
L[0, 0], L[-1, -1] = -coupling, -3 * coupling
source = np.zeros(cells)
source[0] = flux / (film_heat * h)
warm, step = np.zeros(cells), 1e-6
for _ in range(200):                 # 0.2 ms, far below exposure time
    warm = np.linalg.solve(np.eye(cells) - step * L, warm + step * source)
surface_rise = warm[0] + flux * h / (2 * conductivity)
film_rise = flux * d_cm / conductivity
assert abs(surface_rise / film_rise - 1) < 1e-6
wafer_rise = D * 1e-3 / wafer_heat
room, barrier = 296.0, 0.1           # K, eV
k_eV = const.k / const.e
C_change = math.exp(barrier / k_eV
                    * (1 / room - 1 / (room + film_rise + wafer_rise))) - 1
show("Temperature rise across film", film_rise, "K", 2)
show("Temperature rise of wafer", wafer_rise, "K", 2)
show("Change of C for a 0.1 eV barrier", 100 * C_change, "percent", 2)

print("finished without a failed check")
```

It prints:

```
Dill constant C: 0.05 cm^2/mJ
Local dose D: 40 mJ/cm^2
Intensity: 200 mW/cm^2
Exposure time: 0.2 s
Product C*D: 2
Remaining fraction exp(-C*D): 0.135335
Remaining compound: 13.53 percent
Converted compound: 86.47 percent
Integrated rate law, constant pulse: 0.135335
Integrated rate law, ramp pulse: 0.135335
Integrated rate law, bursts pulse: 0.135335
Squared-intensity rate, constant pulse: 0.1353
Squared-intensity rate, ramp pulse: 0.06948
Series for exp(-2) through power 9: 0.135097
Series for exp(-2) through power 10: 0.135379
Dose that leaves 1/e: 20 mJ/cm^2
Dose that leaves half: 13.86 mJ/cm^2
Linear estimate 1-C*D: -1
M at dose 5 percent low: 0.1496
M at dose 5 percent high: 0.1225
Slope -C*D*M per relative dose: -0.2707
Wavelength: 365 nm
Photon energy: 3.397 eV
Photon fluence: 7.35e+16 1/cm^2
Conversion cross-section: 2.721e-17 cm^2
Compound density: 2e+20 1/cm^3
Implied quantum yield: 0.6803
Molecules in a 10 nm cube: 200
Simulated mean fraction left: 0.1352
Simulated scatter of that fraction: 0.02427
Scatter from formula: 0.02419
Film thickness: 1 um
Bleachable absorption A: 0.8 1/um
Fixed absorption B: 0.05 1/um
Local dose at film bottom: 25.59 mJ/cm^2
M at film bottom: 0.2782
M averaged over depth: 0.2008
M at bottom for B=0, closed form: 0.2583
Refractive index of resist: 1.7
Surface reflectance: 6.722 percent
M at top for tool dose 40 mJ/cm^2, no light from below: 0.1548
Standing-wave period: 107.4 nm
r=0.6: dose contrast V: 0.8824
r=0.6: M at bright plane: 0.02317
r=0.6: M at dark plane: 0.7903
r=0.6: M averaged over a period: 0.2631
r=0.1: dose contrast V: 0.198
r=0.1: M at bright plane: 0.09108
r=0.1: M at dark plane: 0.2011
r=0.1: M averaged over a period: 0.1407
Temperature rise across film: 0.01 K
Temperature rise of wafer: 0.36 K
Change of C for a 0.1 eV barrier: 0.49 percent
finished without a failed check
```
